# Stable scattering-matrix recursion for evanescent transmission through metal–resist multilayers: verification in Python

```python
"""
Result under test: for a TM wave in a planar metal-resist stack, composition of
scattering matrices gives the evanescent transmission T to nearly full accuracy,
while T = F11 - F12*F21/F22 from the multiplied transfer matrix F has a relative
error of about u*|F11/T| (u = rounding unit). For thick layers at fixed kx this is
u*C*exp(2*Phi), Phi = sum of Re(kappa)*thickness, with C set by the interfaces.
The loss is in the subtraction: T = (Y_first/Y_last)/F22 from the same F is accurate.
Both accurate forms assume that no interface is close to its plasmon pole, where the
admittances Y of the two sides sum to zero, and that no inner layer has kappa near zero.

Symbols: H = magnetic field H_y, time factor exp(-i*omega*t), kx = lateral wave
number, k0 = vacuum wave number, kappa = decay constant along z, Y = kappa/eps,
G = (dH/dz)/eps, a and b = forward and backward parts of H. Lengths are in nm.
A scattering matrix is the tuple (front reflection, backward transmission,
forward transmission, back reflection).
"""
import cmath
import math
import numpy as np
from mpmath import mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.stats import theilslopes

mp.dps = 150
UNIT = np.finfo(float).eps / 2

# Rough typical values for a silver-resist-silver cavity at the i-line
wavelength = 365.0
period = 120.0
k0 = 2 * math.pi / wavelength
g = 2 * math.pi / period
EPS = [2.2 + 0j, 2.3 + 0j, -2.4 + 0.25j, 2.9 + 0.05j, -2.4 + 0.25j, 2.2 + 0j]
THICK = [20.0, 20.0, 30.0, 50.0]
NAMES = ["mask-side glass", "polymer spacer", "upper silver", "resist",
         "lower silver", "substrate glass"]
RESIST = 3                      # index of the resist in EPS
HALF = THICK[RESIST - 1] / 2    # depth of the recording plane in the resist


def waves(eps, kx, lib=cmath):
    """Decay constants and admittances, in double or in extended precision."""
    num = complex if lib is cmath else lib.mpc
    q, k = num(kx), num(k0)
    kappa = [-1j * lib.sqrt(num(e) * k * k - q * q) for e in eps]
    return kappa, [kap / num(e) for kap, e in zip(kappa, eps)]


# ---------- scattering-matrix recursion ----------
denominators = []


def star(left, right):
    rf1, tb1, tf1, rb1 = left
    rf2, tb2, tf2, rb2 = right
    den = 1 - rb1 * rf2
    denominators.append(abs(den))
    return (rf1 + tb1 * rf2 * tf1 / den, tb1 * tb2 / den,
            tf1 * tf2 / den, rb2 + tf2 * rb1 * tb2 / den)


def slab(kappa, d):
    p = cmath.exp(-kappa * d)
    return (0, p, p, 0)


def scattering(eps, thick, kx):
    kappa, adm = waves(eps, kx)
    total = (0, 1, 1, 0)
    for i in range(len(eps) - 1):
        if i > 0:
            total = star(total, slab(kappa[i], thick[i - 1]))
        s = adm[i] + adm[i + 1]
        r = (adm[i] - adm[i + 1]) / s
        total = star(total, (r, 2 * adm[i + 1] / s, 2 * adm[i] / s, -r))
    return total


def resist_waves_scattering(eps, thick, kx):
    """Forward and backward waves at the middle of the resist."""
    kap = waves(eps, kx)[0][RESIST]
    half = thick[RESIST - 1] / 2
    left = star(scattering(eps[:RESIST + 1], thick[:RESIST - 1], kx), slab(kap, half))
    right = star(slab(kap, half), scattering(eps[RESIST:], thick[RESIST:], kx))
    a = left[2] / (1 - left[3] * right[0])
    return a, right[0] * a


# ---------- direct transfer-matrix multiplication ----------
def multiply(m, n):
    return [[m[i][0] * n[0][j] + m[i][1] * n[1][j] for j in range(2)] for i in range(2)]


def transfer(eps, thick, kx, lib=cmath):
    kappa, adm = waves(eps, kx, lib)
    total = [[1, 0], [0, 1]]
    for i in range(len(eps) - 1):
        if i > 0:
            x = kappa[i] * thick[i - 1]
            total = multiply([[lib.exp(-x), 0], [0, lib.exp(x)]], total)
        rho = adm[i] / adm[i + 1]
        total = multiply([[(1 + rho) / 2, (1 - rho) / 2],
                          [(1 - rho) / 2, (1 + rho) / 2]], total)
    return total


def subtractive(f):
    return f[0][0] - f[0][1] * f[1][0] / f[1][1]


def resist_waves_marching(eps, thick, kx):
    full = transfer(eps, thick, kx)
    r = -full[1][0] / full[1][1]
    part = transfer(eps[:RESIST + 1], thick[:RESIST - 1], kx)
    x = waves(eps, kx)[0][RESIST] * thick[RESIST - 1] / 2
    part = multiply([[cmath.exp(-x), 0], [0, cmath.exp(x)]], part)
    return part[0][0] + part[0][1] * r, part[1][0] + part[1][1] * r


def interface_factor(kx):
    """C in |F11/T| = C*exp(2*Phi) for thick layers, from interface ratios only."""
    adm = waves(EPS, kx)[1]
    rho = [adm[i] / adm[i + 1] for i in range(len(adm) - 1)]
    c = abs((1 - rho[0]**2) * (1 - rho[-1]**2)) / 16 / abs(adm[0] / adm[-1])
    for q in rho[1:-1]:
        c *= abs((1 + q) / 2)**2
    return c


# ---------- reference: all boundary equations solved at once, 150 digits ----------
def boundary_solution(eps, thick, kx):
    kappa, adm = waves(eps, kx, mp)
    n = len(thick)
    size = 2 * n + 2
    mat, rhs = mp.zeros(size, size), mp.zeros(size, 1)
    for i in range(n + 1):
        h, f = 2 * i, 2 * i + 1        # rows: continuity of H and of G
        if i == 0:
            mat[h, 0], mat[f, 0] = 1, adm[0]
            rhs[h], rhs[f] = -1, adm[0]
        else:
            p = mp.exp(-kappa[i] * thick[i - 1])
            mat[h, 2 * i - 1], mat[f, 2 * i - 1] = p, -adm[i] * p
            mat[h, 2 * i], mat[f, 2 * i] = 1, adm[i]
        if i == n:
            mat[h, size - 1], mat[f, size - 1] = -1, adm[n + 1]
        else:
            p = mp.exp(-kappa[i + 1] * thick[i])
            mat[h, 2 * i + 1], mat[f, 2 * i + 1] = -1, adm[i + 1]
            mat[h, 2 * i + 2], mat[f, 2 * i + 2] = -p, -adm[i + 1] * p
    sol = mp.lu_solve(mat, rhs)
    damp = mp.exp(-kappa[RESIST] * thick[RESIST - 1] / 2)
    mid = (sol[2 * RESIST - 1] * damp, sol[2 * RESIST] * damp)
    return sol[0], sol[size - 1], mid


def relative_error(value, ref):
    return float(abs(mp.mpc(value) - ref) / abs(ref))


def total_decay(kx, thick=THICK):
    kappa = waves(EPS, kx)[0]
    return sum(kappa[i + 1].real * d for i, d in enumerate(thick))


# ---------- test 1: integration of the field equations themselves ----------
ode_worst = 0.0
for order in (0, 1, 3):
    kx = order * g
    adm = waves(EPS, kx)[1]
    y = np.array([1.0 + 0j, -adm[-1]])
    for e, d in zip(EPS[-2:0:-1], THICK[::-1]):
        def slope(z, v, e=e):
            return np.array([e * v[1], (kx**2 / e - k0**2) * v[0]])
        y = solve_ivp(slope, (d, 0.0), y, method="DOP853", rtol=1e-11, atol=1e-14).y[:, -1]
    forward, backward = (y[0] - y[1] / adm[0]) / 2, (y[0] + y[1] / adm[0]) / 2
    s = scattering(EPS, THICK, kx)
    ode_worst = max(ode_worst, abs(s[2] * forward - 1),
                    abs(s[0] - backward / forward) / abs(s[0]))
assert ode_worst < 1e-7

# ---------- test 2: accuracy over a scan of evanescent wave numbers ----------
denominators.clear()
scan_kx = [float(v) for v in np.linspace(1.0, 6.0, 61) * g]
loss, cancellation, err_s, err_det, err_algebra = [], [], [], [], []
for kx in scan_kx:
    ref_r, ref_t, _ = boundary_solution(EPS, THICK, kx)
    s = scattering(EPS, THICK, kx)
    f = transfer(EPS, THICK, kx)
    f_long = transfer(EPS, THICK, kx, mp)
    adm = waves(EPS, kx)[1]
    err_s.append(max(relative_error(s[2], ref_t), relative_error(s[0], ref_r)))
    err_det.append(relative_error(adm[0] / adm[-1] / f[1][1], ref_t))
    err_algebra.append(relative_error(subtractive(f_long), ref_t))
    loss.append(max(relative_error(subtractive(f), ref_t), 1e-17))
    cancellation.append(float(abs(f_long[0][0]) / abs(ref_t)))
smallest_den = min(denominators)
loss, cancellation = np.array(loss), np.array(cancellation)
lossy = cancellation > 1e3      # below this, ordinary rounding of F competes
estimate_ratio = float(np.median(loss[lossy] / (UNIT * cancellation[lossy])))
kx_slope = theilslopes(np.log10(loss),
                       [2 * total_decay(k) / math.log(10) for k in scan_kx])[0]
assert max(err_s) < 1e-12
assert max(err_det) < 1e-12
assert max(err_algebra) < 1e-50
assert lossy.sum() > 30 and 0.1 < estimate_ratio < 10
assert loss.max() > 1           # every digit lost inside the scan
first_lost = int(np.argmax(loss > 1))

# ---------- test 3: exponent and factor of the loss, order 1, thicker layers ----------
thick_axis, thick_loss, thick_err_s = [], [], []
for scale in np.linspace(2.5, 7.5, 61):
    thick = [float(scale) * d for d in THICK]
    ref_t = boundary_solution(EPS, thick, g)[1]
    thick_err_s.append(relative_error(scattering(EPS, thick, g)[2], ref_t))
    thick_loss.append(max(relative_error(subtractive(transfer(EPS, thick, g)), ref_t), 1e-17))
    thick_axis.append(2 * total_decay(g, thick) / math.log(10))
thick_slope = theilslopes(np.log10(thick_loss), thick_axis)[0]
f_long = transfer(EPS, thick, g, mp)
factor_measured = float(abs(f_long[0][0] / ref_t) * mp.exp(-2 * total_decay(g, thick)))
assert abs(thick_slope - 1) < 0.1
assert max(thick_err_s) < 1e-12
assert abs(factor_measured / interface_factor(g) - 1) < 1e-3

# ---------- test 4: image in the resist ----------
ORDERS = [0] + list(range(1, 22, 2))


def intensity(amplitudes, highest):
    """Electric intensity over one period for a top-hat incident H of equal lines and spaces."""
    x = np.linspace(0, period, 481)
    ex, ez = np.zeros(x.size, complex), np.zeros(x.size, complex)
    for m in ORDERS:
        if m > highest:
            continue
        a, b = amplitudes[m]
        kap = waves(EPS, m * g)[0][RESIST]
        weight = 0.5 if m == 0 else math.sin(m * math.pi / 2) / (m * math.pi)
        e_x = weight * kap * (b - a) / (1j * k0 * EPS[RESIST])
        e_z = -weight * m * g * (a + b) / (k0 * EPS[RESIST])
        if m == 0:
            ex += e_x
        else:
            ex += 2 * e_x * np.cos(m * g * x)
            ez += 2j * e_z * np.sin(m * g * x)
    return abs(ex)**2 + abs(ez)**2


def contrast(image):
    return (image.max() - image.min()) / (image.max() + image.min())


by_s = {m: resist_waves_scattering(EPS, THICK, m * g) for m in ORDERS}
by_march = {m: resist_waves_marching(EPS, THICK, m * g) for m in ORDERS}
by_ref = {m: boundary_solution(EPS, THICK, m * g)[2] for m in ORDERS}
field_worst = max(relative_error(sum(by_s[m]), sum(by_ref[m])) for m in ORDERS)
assert field_worst < 1e-11
ref_complex = {m: tuple(complex(v) for v in by_ref[m]) for m in ORDERS}
img_s, img_s5 = intensity(by_s, 21), intensity(by_s, 5)
img_m, img_m5 = intensity(by_march, 21), intensity(by_march, 5)
assert np.max(abs(img_s - intensity(ref_complex, 21))) < 1e-10 * img_s.max()
assert np.max(abs(img_m5 - img_s5)) < 1e-4 * img_s5.max()
assert img_m.max() > 1e3 * img_s.max()

# ---------- sizes of neglected effects, first order at mid-resist ----------
def first_order_intensity(eps, thick):
    a, b = resist_waves_scattering(eps, thick, g)
    kap = waves(eps, g)[0][RESIST]
    return (abs(kap * (b - a))**2 + abs(g * (a + b))**2) / abs(k0 * eps[RESIST])**2


base = first_order_intensity(EPS, THICK)


def change(eps, thick):
    return 100 * (first_order_intensity(eps, thick) / base - 1)


thicker = THICK.copy()
thicker[1] += 1.0
shifted = EPS.copy()
for i in (2, 4):
    shifted[i] = complex(1.05 * EPS[i].real, EPS[i].imag)
fermi_speed, plasma_energy = 1.4e6, 9.0       # rough values for silver, m/s and eV
photon_energy = const.h * const.c / (wavelength * 1e-9) / const.e
damped, extra_loss = EPS.copy(), {}
for i in (2, 4):
    rate = const.hbar * fermi_speed / (THICK[i - 1] * 1e-9) / const.e
    extra_loss[i] = plasma_energy**2 * rate / photon_energy**3
    damped[i] = EPS[i] + 1j * extra_loss[i]
screening = math.sqrt(0.6) * fermi_speed * const.hbar / (plasma_energy * const.e) * 1e9

# ---------- output ----------
print(f"wavelength {wavelength:.0f} nm, photon energy {photon_energy:.3f} eV, period {period:.0f} nm")
print(f"k0 = {k0:.6f} 1/nm, first-order kx = {g:.6f} 1/nm")
kap1, adm1 = waves(EPS, g)
for i, name in enumerate(NAMES):
    size = f"{THICK[i - 1]:.0f} nm" if 0 < i < 5 else "half-space"
    print(f"{name}: {size}, eps = {EPS[i]:.2f}, kappa(order 1) = {kap1[i]:.5f} 1/nm")
s1 = scattering(EPS, THICK, g)
print(f"order 1: T = {s1[2]:.6e}, R = {s1[0]:.5f} (ratios of H)")
print("order | Phi | |T| recursion | |T| subtractive | rel. error recursion | subtractive | det/F22")
for m in (1, 2, 3, 4, 5, 6):
    kx = m * g
    ref_t = boundary_solution(EPS, THICK, kx)[1]
    s, f = scattering(EPS, THICK, kx), transfer(EPS, THICK, kx)
    adm = waves(EPS, kx)[1]
    naive = subtractive(f)
    print(f"{m} | {total_decay(kx):.3f} | {abs(s[2]):.5e} | {abs(naive):.5e} | "
          f"{relative_error(s[2], ref_t):.1e} | {relative_error(naive, ref_t):.1e} | "
          f"{relative_error(adm[0] / adm[-1] / f[1][1], ref_t):.1e}")
print(f"rounding unit u = {UNIT:.3e}")
print(f"kx scan, 61 points, orders 1 to 6: worst error of recursion (T and R) = {max(err_s):.1e}")
print(f"kx scan: worst error of det/F22 form = {max(err_det):.1e}")
print(f"kx scan: subtractive form at 150 digits, worst error = {max(err_algebra):.1e}")
print(f"kx scan: median of error/(u*|F11/T|) where |F11/T| > 1000: {estimate_ratio:.2f}")
print(f"kx scan: subtractive error first exceeds 1 at kx = {scan_kx[first_lost] / g:.2f} g, "
      f"Phi = {total_decay(scan_kx[first_lost]):.1f}")
print(f"kx scan: slope of log10(error) against 2*Phi/ln(10) = {kx_slope:.3f} (C varies with kx)")
print(f"kx scan: smallest |D| in the recursion = {smallest_den:.3f}")
print(f"thickness scan, order 1, layers 2.5 to 7.5 times thicker: same slope = {thick_slope:.3f}")
print(f"thickness scan: worst error of T by recursion = {max(thick_err_s):.1e}")
print(f"factor C, order 1: from interfaces {interface_factor(g):.4e}, from F at 7.5 times {factor_measured:.4e}")
print(f"factor C, order 6: from interfaces {interface_factor(6 * g):.4e}")
print(f"worst mismatch with integrated field equations (orders 0, 1, 3) = {ode_worst:.1e}")
print("order | |H| at mid-resist per unit incident H: recursion | forward marching")
for m in (0, 1, 3, 5, 9, 13, 17, 21):
    print(f"{m} | {abs(sum(by_s[m])):.4e} | {abs(sum(by_march[m])):.4e}")
print(f"worst error of mid-resist H by recursion, all orders = {field_worst:.1e}")
print(f"contrast by recursion: orders to 5 {contrast(img_s5):.6f}, to 21 {contrast(img_s):.6f}")
print(f"contrast by marching: orders to 5 {contrast(img_m5):.6f}, to 21 {contrast(img_m):.6f}")
print(f"peak |E|^2, orders to 21 (unit: (Z0*H_in)^2): recursion {img_s.max():.4f}, marching {img_m.max():.3e}")
print(f"neglected: order-1 wave returned to the mask, |R| = {abs(s1[0]):.3f} of incident H")
print(f"neglected: upper silver 1 nm thicker, order-1 |E|^2 changes by {change(EPS, thicker):+.1f} %")
print(f"neglected: real eps of silver 5 % larger in size, change {change(shifted, THICK):+.1f} %")
print(f"rough silver inputs: Fermi speed {fermi_speed:.1e} m/s, plasma energy {plasma_energy:.1f} eV")
print(f"surface collisions add Im eps = {extra_loss[2]:.3f} (20 nm film), {extra_loss[4]:.3f} (50 nm film)")
print(f"neglected: surface-collision damping, change {change(damped, THICK):+.1f} %")
print(f"free-electron length beta/omega_p = {screening:.3f} nm (interband background and working frequency left out; they make the nonlocal decay length in silver longer); times kx: order 1 {screening * g:.4f}, order 21 {screening * 21 * g:.3f}")
print("done: every assertion held")
```

Running it gives:

```
wavelength 365 nm, photon energy 3.397 eV, period 120 nm
k0 = 0.017214 1/nm, first-order kx = 0.052360 1/nm
mask-side glass: half-space, eps = 2.20+0.00j, kappa(order 1) = 0.04571-0.00000j 1/nm
polymer spacer: 20 nm, eps = 2.30+0.00j, kappa(order 1) = 0.04539-0.00000j 1/nm
upper silver: 20 nm, eps = -2.40+0.25j, kappa(order 1) = 0.05876-0.00063j 1/nm
resist: 30 nm, eps = 2.90+0.05j, kappa(order 1) = 0.04338-0.00017j 1/nm
lower silver: 50 nm, eps = -2.40+0.25j, kappa(order 1) = 0.05876-0.00063j 1/nm
substrate glass: half-space, eps = 2.20+0.00j, kappa(order 1) = 0.04571-0.00000j 1/nm
order 1: T = -5.955417e-01+5.388767e-01j, R = -0.12819+0.21881j (ratios of H)
order | Phi | |T| recursion | |T| subtractive | rel. error recursion | subtractive | det/F22
1 | 6.323 | 8.03155e-01 | 8.03155e-01 | 6.0e-16 | 7.5e-16 | 2.9e-16
2 | 12.609 | 2.66001e-02 | 2.66001e-02 | 2.1e-15 | 3.6e-13 | 1.7e-15
3 | 18.880 | 1.10575e-04 | 1.10575e-04 | 3.4e-15 | 1.9e-08 | 2.3e-15
4 | 25.157 | 2.41546e-07 | 2.41344e-07 | 5.2e-15 | 9.4e-04 | 7.1e-15
5 | 31.435 | 4.62657e-10 | 1.20137e-07 | 5.0e-16 | 2.6e+02 | 1.5e-15
6 | 37.715 | 8.68226e-13 | 9.77039e-05 | 3.5e-15 | 1.1e+08 | 2.8e-15
rounding unit u = 1.110e-16
kx scan, 61 points, orders 1 to 6: worst error of recursion (T and R) = 7.0e-15
kx scan: worst error of det/F22 form = 7.4e-15
kx scan: subtractive form at 150 digits, worst error = 4.3e-128
kx scan: median of error/(u*|F11/T|) where |F11/T| > 1000: 1.31
kx scan: subtractive error first exceeds 1 at kx = 4.67 g, Phi = 29.3
kx scan: slope of log10(error) against 2*Phi/ln(10) = 0.882 (C varies with kx)
kx scan: smallest |D| in the recursion = 0.935
thickness scan, order 1, layers 2.5 to 7.5 times thicker: same slope = 1.000
thickness scan: worst error of T by recursion = 5.3e-15
factor C, order 1: from interfaces 1.2885e-07, from F at 7.5 times 1.2880e-07
factor C, order 6: from interfaces 7.6680e-10
worst mismatch with integrated field equations (orders 0, 1, 3) = 1.3e-11
order | |H| at mid-resist per unit incident H: recursion | forward marching
0 | 5.5971e-01 | 5.5971e-01
1 | 2.8364e-01 | 2.8364e-01
3 | 2.5887e-02 | 2.5887e-02
5 | 1.0324e-04 | 1.0324e-04
9 | 1.0237e-09 | 3.1537e-09
13 | 1.0134e-14 | 9.7656e-04
17 | 1.0050e-19 | 7.1554e+01
21 | 9.9745e-25 | 2.0972e+06
worst error of mid-resist H by recursion, all orders = 4.8e-15
contrast by recursion: orders to 5 0.686272, to 21 0.686272
contrast by marching: orders to 5 0.686272, to 21 0.023789
peak |E|^2, orders to 21 (unit: (Z0*H_in)^2): recursion 1.3471, marching 2.007e+12
neglected: order-1 wave returned to the mask, |R| = 0.254 of incident H
neglected: upper silver 1 nm thicker, order-1 |E|^2 changes by +8.4 %
neglected: real eps of silver 5 % larger in size, change +10.7 %
rough silver inputs: Fermi speed 1.4e+06 m/s, plasma energy 9.0 eV
surface collisions add Im eps = 0.095 (20 nm film), 0.038 (50 nm film)
neglected: surface-collision damping, change -7.4 %
free-electron length beta/omega_p = 0.079 nm (interband background and working frequency left out; they make the nonlocal decay length in silver longer); times kx: order 1 0.0042, order 21 0.087
done: every assertion held
```
